# Apparent Thermionic Barrier of a Contact with Gaussian Dipole Patches

A leakage calculation for a gate dielectric needs one number for the barrier between the metal and the oxide. Three candidates may be at hand: the mean barrier from a band-alignment calculation, the barrier deduced from the size of a measured current, and the barrier deduced from an Arrhenius slope. If the interface dipole varies from place to place, these numbers differ. Even with the correct prefactor, inserting the mean into the emission law then gives too small a current. Inserting the slope barrier gives too large a one, provided the barriers do not change with temperature. The relations below tell which number belongs where.

## Dipole patches and the meaning of "wide"

Let an interface carry $n$ dipoles per unit area, each made of charges $\pm e$ separated by $a$ along the normal. The two charge sheets have densities $\pm en$, the field between them is $en/(\varepsilon_0\varepsilon_r)$, and the potential step across the layer is

$$\Delta V=\frac{e\,a\,n}{\varepsilon_0\varepsilon_r}. \tag{1}$$

The barrier for electrons shifts by $e\Delta V$, upward or downward according to the dipole's direction. A patch with a different $n$ has a different barrier.

The electron must cross the barrier top, which lies some distance from the metal. To see how much of the step survives there, take a disc of radius $R$ and sum the dipole potentials on its axis at distance $x$:

$$\frac{ean}{4\pi\varepsilon_0\varepsilon_r}\int_0^R\frac{2\pi r\,x\,dr}{(r^2+x^2)^{3/2}}
=\frac{\Delta V}{2}\left(1-\frac{x}{\sqrt{x^2+R^2}}\right). \tag{2}$$

A dipole normal to a metal surface has an image dipole pointing the same way, which doubles the result. The surviving fraction is therefore

$$g(x)=1-\frac{x}{\sqrt{x^2+R^2}}\approx 1-\frac{x}{R}\qquad (x\ll R). \tag{3}$$

This estimate uses one permittivity throughout and a distant counter-electrode.

With a field $F$ and the image force, the mean barrier profile is $U(x)=U_0-B/x-eFx$, where $B=e^2/(16\pi\varepsilon_0\varepsilon_{\rm opt})$. Setting $U'(x)=B/x^2-eF=0$ gives

$$x_m=\sqrt{\frac{B}{eF}},\qquad U(x_m)=U_0-2eFx_m. \tag{4}$$

A patch is wide when $R\gg x_m$ and, for a dip of depth $\Delta$, also $R\gg\Delta/(eF)$. The second condition arises because, by (3), the dip fades as $\Delta x/R$ and so opposes the applied field. When both hold, the barrier top follows the patch's own dipole step, and its current hardly depends on its neighbours. At low field the second condition is the stricter one: at 0.01 MV/cm a disc with $R=10x_m$ keeps only 76% of a 0.116 eV dip. In the example below, $\Delta/(eF)$ is about 4 nm against $R=50$ nm. Below, $\phi_i$ denotes the barrier top of patch $i$ at the working field, measured from the metal's Fermi level. The common image-force lowering is already included in it.

## Emission from one patch

Near the barrier top, let the energy above the Fermi level be $\phi+\hbar^2k^2/2m$. For $\phi\gg k_BT$ the Fermi factor reduces to a Boltzmann factor. Counting two spins and the states that move away from the metal,

$$J=\frac{2e}{(2\pi)^3}\,e^{-\phi/k_BT}\int_0^\infty\!2\pi k_\perp e^{-\hbar^2k_\perp^2/2mk_BT}dk_\perp\int_0^\infty\!\frac{\hbar k_z}{m}e^{-\hbar^2k_z^2/2mk_BT}dk_z. \tag{5}$$

The first integral is $2\pi mk_BT/\hbar^2$ and the second is $k_BT/\hbar$. Their product with the prefactor is $em(k_BT)^2/(2\pi^2\hbar^3)$, and with $\hbar=h/2\pi$

$$J(\phi)=AT^2e^{-\phi/k_BT},\qquad A=\frac{4\pi emk_B^2}{h^3}. \tag{6}$$

Scattering in the oxide or tunnelling may change the prefactor. We write it as $C(T)$ and assume that it is the same for all patches; the ideal case is $C=AT^2$.

## The average over patches

The patches conduct in parallel. If patch $i$ covers the area fraction $a_i$, with $\sum_ia_i=1$, the current density of the contact is

$$J=C(T)\sum_i a_i\,e^{-\phi_i/k_BT}. \tag{7}$$

Let each $\phi_i$ be drawn from a Gaussian with mean $\bar\phi$ and standard deviation $\sigma$, whatever the patch's area. The expectation of (7) follows from linearity alone:

$$\langle J\rangle=C(T)\int_{-\infty}^{\infty}\frac{dy}{\sqrt{2\pi}\,\sigma}\,e^{-y^2/2\sigma^2}\,e^{-(\bar\phi+y)/k_BT},\qquad y=\phi-\bar\phi. \tag{8}$$

Now complete the square in the exponent:

$$-\frac{y^2}{2\sigma^2}-\frac{y}{k_BT}
=-\frac{1}{2\sigma^2}\left(y+\frac{\sigma^2}{k_BT}\right)^2+\frac{\sigma^2}{2(k_BT)^2}. \tag{9}$$

Expanding the bracket confirms this: its cross term gives $-y/k_BT$, and its constant term $-\sigma^2/2(k_BT)^2$ cancels the last term. The shifted Gaussian still integrates to one, so

$$\langle J\rangle=C(T)\exp\left[-\frac{\bar\phi}{k_BT}+\frac{\sigma^2}{2(k_BT)^2}\right]. \tag{10}$$

Define the apparent barrier by $\langle J\rangle=C(T)e^{-\phi_{\rm ap}/k_BT}$, with the prefactor of a uniform contact. Taking $-k_BT\ln(\langle J\rangle/C)$ gives

$$\boxed{\phi_{\rm ap}=\bar\phi-\frac{\sigma^2}{2k_BT}} \tag{11}$$

The sign is negative because a patch below the mean gains more current than a patch equally far above it loses.

The integrand of (8), after (9), also shows where the current flows. Weighted by current, the barriers are again Gaussian with standard deviation $\sigma$, but their centre is

$$\phi_c=\bar\phi-\frac{\sigma^2}{k_BT}. \tag{12}$$

This lies below the mean by twice the shift in (11). The difference reflects the small area available at low barriers. Half the current flows through patches with $\phi<\phi_c$. Their area fraction is $\Phi_N(-s)$, where $s=\sigma/k_BT$ and $\Phi_N$ is the cumulative normal distribution.

The Boltzmann law must hold where the current flows, so $\phi_c\gg k_BT$ is required. The integral in (8) formally extends to negative barriers, but under this condition and with $\phi_c\gg\sigma$ they carry negligible weight.

## What an Arrhenius slope measures

Let $\beta=1/k_BT$, and suppose that $C=AT^2$ with $\bar\phi$ and $\sigma$ independent of temperature. Equation (10) becomes

$$\ln\frac{\langle J\rangle}{T^2}=\ln A-\beta\bar\phi+\tfrac12\beta^2\sigma^2,
\qquad
-\frac{d}{d\beta}\ln\frac{\langle J\rangle}{T^2}=\bar\phi-\frac{\sigma^2}{k_BT}. \tag{13}$$

The local slope therefore gives $\phi_c$, not $\phi_{\rm ap}$. If $\bar\phi$ depends on temperature, the first term of the slope becomes $d(\beta\bar\phi)/d\beta=\bar\phi-T\,d\bar\phi/dT$, while (11) still holds with the value of $\bar\phi$ at the temperature in question.

When $C(T)$ is known and $\bar\phi$ and $\sigma$ do not depend on temperature, (11) offers a way to separate mean and spread: $\phi_{\rm ap}$ plotted against $1/(2k_BT)$ is a line of slope $-\sigma^2$ and intercept $\bar\phi$.

## How many patches are needed

Independence was not used in (8). It enters when we ask how far a single contact typically strays from the expected current. For $N$ independent patches of equal area, the variance of the average is $1/N$ times that of one term $X=e^{-\phi/k_BT}$. Equation (10) with $1/k_BT$ replaced by $2/k_BT$ gives $\langle X^2\rangle=e^{-2\bar\phi/k_BT+2s^2}$, while $\langle X\rangle^2=e^{-2\bar\phi/k_BT+s^2}$. Hence

$$\frac{\delta J}{\langle J\rangle}=\sqrt{\frac{e^{s^2}-1}{N}}. \tag{14}$$

The required $N$ grows very fast on cooling, because $s\propto1/T$.

Small contacts also have a bias. Since $-\ln$ is a convex function, the average of $-k_BT\ln(J/C)$ over many contacts is at least $-k_BT\ln(\langle J\rangle/C)=\phi_{\rm ap}$. For one patch per contact that average is $\bar\phi$ itself.

## A distribution that is not Gaussian

Let the barriers be uniformly distributed over $\bar\phi\pm w$. The variance is $w^2/3$, so $w=\sqrt3\,\sigma$, and

$$\frac{1}{2w}\int_{-w}^{w}e^{-y/k_BT}dy=\frac{\sinh(\sqrt3\,s)}{\sqrt3\,s},
\qquad
\bar\phi-\phi_{\rm ap}=k_BT\ln\frac{\sinh(\sqrt3\,s)}{\sqrt3\,s}. \tag{15}$$

For $s\ll1$, $\sinh u/u\approx1+u^2/6$ with $u=\sqrt3s$, and the shift is again $k_BTs^2/2=\sigma^2/2k_BT$. For larger $s$ the shape of the low tail matters, and the variance alone does not fix the current.

## Worked example: a TiO2-type dielectric

Consider a capacitor in which a high-work-function metal injects electrons into a 20 nm film at 360 K and 0.30 MV/cm. Take $\bar\phi=0.90$ eV, $\sigma=0.060$ eV, $\varepsilon_{\rm opt}=6$, the free-electron mass and patches of radius 50 nm. With $k_BT=0.03102$ eV,

$$\frac{\sigma^2}{2k_BT}=\frac{0.0036}{0.06204}=0.058\ {\rm eV},\qquad
\phi_{\rm ap}=0.900-0.058=0.842\ {\rm eV}. \tag{16}$$

The ideal prefactor is $120.17\times360^2=1.56\times10^7$ A/cm². A uniform contact with the mean barrier would carry $3.9\times10^{-6}$ A/cm², and the patchy one carries $2.5\times10^{-5}$ A/cm², larger by $e^{s^2/2}=6.5$ with $s=1.934$. The slope barrier is $0.900-0.116=0.784$ eV. Half the current passes through 2.7% of the area.

At 300 K and 420 K the apparent barriers are 0.8304 and 0.8503 eV, and $1/(2k_BT)$ is 19.34 and 13.81 eV⁻¹. The slope gives $\sigma^2=0.0199/5.53=0.0036$ eV², as it should.

The tail matters at this $s$. A uniform distribution with the same $\sigma$ gives a shift of 0.045 eV, and a Gaussian cut off at $\pm3\sigma$ gives 0.053 eV.

A contact of 100 µm² holds 12,732 patches of 7854 nm² each, and (14) gives a relative current spread of 5.7%. In randomly drawn contacts of this size the median apparent barrier is 0.842 eV. It rises to 0.846 eV for 127 patches and to 0.856 eV for 13. With 13 patches, the expected number in the 2.7% of area that should carry half the current is only 0.35, so a typical small contact lacks them. Reaching 5% spread takes about 16,000 patches at 360 K. At 300 K, where $s=2.32$, it takes about 87,000.

## Where the spread can come from

With $a=0.1$ nm and an interface permittivity of 10, both round values, equation (1) requires a dipole-density spread of $3.3\times10^{13}$ cm⁻² to produce 0.060 eV. Suppose the mean density is $10^{14}$ cm⁻². One patch then holds 7854 dipoles. If they were placed at random, their number would fluctuate by $1/\sqrt{7854}=1.1\%$, and the barrier by 2 meV. The shift (11) from this variation between patches would be below 0.1 meV. Random dipoles also cause finer variations within a patch, on the scale of $x_m$, which the patch average does not contain and which can lower the apparent barrier by more.

Random placement gives $\sigma\propto1/R$, so 60 meV would need $R\approx1.7$ nm, close to $x_m=1.41$ nm. Such patches are not wide: for $R=2$ nm, a dip of 0.116 eV at the metal lowers the barrier top on the axis by only 33% of that amount. Within this model, a shift of tens of meV from wide patches needs dipole densities that are correlated over the patch, for instance through local composition or grain structure.

## Effects left out of the formula

**Finite film.** If 0.060 eV is the spread of the step at the metal, the spread at the barrier top is smaller. Both electrodes are held at fixed potential, so in a patch much wider than the film the extra potential falls linearly, as $1-x/d$ for thickness $d$. To first order the top moves by the fraction $1-x_m/d=1-1.41/20=0.93$ of the step. The shift scales with its square, giving $0.86\times0.058=0.050$ eV, which agrees with the numerical average over patch centres. This takes the full step (1) at the oxide boundary. If the static permittivity of the film is much larger than that of the dipole layer, the step is reduced by a further factor $1/(1+\varepsilon_{\rm ox}a/\varepsilon_rd)$; for $\varepsilon_{\rm ox}=80$ this is 0.96 and the shift becomes 0.046 eV. Strips of width $x_m$ along the patch rims, where the one-patch picture is poorest, make up about 6% of the area. Weaker edge effects reach several times farther into the patch, so the shift averaged over the whole area is a few meV smaller than at the centres.

**Drift in the oxide.** Let $n_0$ be the equilibrium electron density at the barrier top and $n$ the actual one. Emission with velocity $v_R$, return flow and drift with velocity $v_d$ balance as $v_R(n_0-n)=v_dn$. Hence

$$J=en_0v_R\,\frac{v_d}{v_R+v_d}. \tag{17}$$

A rough mobility of 1 cm²/Vs gives $v_d=3.0\times10^5$ cm/s against $v_R=2.95\times10^6$ cm/s, and the factor is 0.092. Here $v_d$ is taken at the mean field. The image force weakens the field near the barrier top, so for the same mobility the true factor is smaller. The factor belongs in $C(T)$. If the ideal $AT^2$ is used instead, the inferred barrier is too high by at least $-k_BT\ln0.092=0.074$ eV for this mobility and the free-electron mass, more than the patch shift itself. The number is sensitive to both assumptions. Measured against the free-mass $AT^2$, (17) gives 0.021 eV for 10 cm²/Vs, and for 1 cm²/Vs it gives 0.043 eV with a mass of $2m$ and 0.002 eV with $5m$. A mobility of 1 cm²/Vs also implies a mean free path of about 0.07 nm, far below $x_m$. Transport over the top is then diffusive, $C(T)$ is not $AT^2$ as assumed in (13), and both the optical permittivity in the image force and the tunnelling estimate below lose their basis.

The same mistake also spoils the separation of mean and spread. With the factor held constant, it adds 0.062 eV at 300 K and 0.086 eV at 420 K to the inferred barriers. The two-point slope then yields $\sigma\approx0.090$ eV instead of 0.060 eV.

The drift factor also differs slightly between patches. At the centre of the current-carrying distribution the field is $0.30-0.058=0.242$ MV/cm, which raises the apparent barrier by about 6 meV.

**Tunnelling, mass and occupation.** A semiclassical estimate for the mean profile gives 13% more current through tunnelling near the top, equivalent to a barrier lower by 4 meV. It leaves out the reflection of electron waves at the steep metal side of the barrier, which reduces the current and can outweigh this gain. With the free mass and the image potential cut off at a metal band bottom 3 to 10 eV below the Fermi level, the wave equation gives a net factor of 0.59 to 0.47, equivalent to a barrier higher by 17 to 24 meV. A factor of two in the prefactor, as an uncertain or anisotropic mass might cause, corresponds to 21.5 meV. The occupation at $\phi_c$ is about $10^{-11}$, so Boltzmann statistics are safe. Back-injection over an equal collector barrier is smaller than the forward current by a factor $4\times10^{-9}$ at 0.60 V.

## The model beside real gate stacks

The parameters are rough values for a low-barrier contact to a TiO2-type oxide; the barrier depends strongly on the metal, and the spread is an assumption, not a measured value. The film is thick and the field low compared with a scaled transistor gate dielectric, where tunnelling matters more. For a barrier of 2 eV, a rough value for a metal/HfO2 contact, (6) gives only about $10^{-21}$ A/cm² at 360 K, so thermionic emission is not the relevant leakage path. In real TiO2 films the assumption that all current passes over the barrier may fail. Conduction through traps adds a path that (7) does not contain; its size is not estimated here, and where it dominates, a barrier extracted with (11) has no clear meaning. Among the effects that were sized, the unknown prefactor moves the number most: by at least 0.074 eV for the free mass and 1 cm²/Vs, and by a much smaller amount, or even with the opposite sign, for a heavier mass or a higher mobility. Comparing a patchy contact with a uniform one of the same mean barrier, film, field and temperature removes that common factor. The finite film, the patch-dependent drift and the patch rims remain. The first two reduce the shift at the patch centres from 0.058 eV to roughly 0.044 eV, and the rims take away a few meV more. The values used here are listed in the numerical output below.

## Table of computed values

```
mean barrier 0.90 eV, sigma 0.060 eV, T 360 K
field 0.30 MV/cm, film 20 nm, patch radius 50 nm
optical permittivity 6, mobility 1 cm2/Vs
thermal energy kT = 0.03102 eV, sigma/kT = 1.934
shift sigma^2/(2kT) = 0.0580 eV
apparent barrier = 0.8420 eV
current-weighted mean barrier = 0.7840 eV
its distance below the mean = 0.1160 eV
area fraction carrying half the current = 2.66 %
Richardson constant, free mass = 120.17 A/cm2/K2
current density, uniform contact = 3.917e-06 A/cm2
current density, patchy contact = 2.542e-05 A/cm2
current enhancement = 6.491
300 K: apparent 0.8304 eV, slope 0.7607 eV
330 K: apparent 0.8367 eV, slope 0.7734 eV
360 K: apparent 0.8420 eV, slope 0.7840 eV
390 K: apparent 0.8464 eV, slope 0.7929 eV
420 K: apparent 0.8503 eV, slope 0.8005 eV
from line in 1/(2kT): sigma 0.0600 eV, mean 0.9000 eV
shift, uniform distribution of same sigma = 0.0449 eV
shift, Gaussian cut at 3 sigma = 0.0533 eV
patch area = 7854 nm2
100 um2, 12732 patches: median 0.8420, 16-84% 0.8404-0.8435 eV
1 um2, 127 patches: median 0.8456, 16-84% 0.8335-0.8553 eV
0.1 um2, 13 patches: median 0.8562, 16-84% 0.8306-0.8792 eV
relative current spread, 100 um2 contact = 5.7 %
patches for 5 % current spread = 16451
dipole: length 0.1 nm, interface permittivity 10
dipole density spread needed for sigma = 3.32e+13 cm-2
assumed mean dipole density = 1.0e+14 cm-2
dipoles in one patch = 7854
sigma from random placement only = 2.04 meV
barrier top distance from metal = 1.41 nm
image-force lowering (in mean barrier) = 0.0849 eV
shift with finite film and patch = 0.0496 eV
dip kept at barrier top, radius 50 nm = 92.5 %
dip kept at barrier top, radius 2 nm = 33.2 %
area within that distance of patch rim = 5.7 %
tunnelling factor on current = 1.132
tunnelling as barrier change = -3.8 meV
emission velocity 2.95e+06, drift velocity 3.00e+05 cm/s
drift limit, common factor on current = 0.0924
same as barrier change if ignored = 73.9 meV
field in current-carrying patches = 0.242 MV/cm
extra drift effect in those patches = 6.1 meV
factor 2 in prefactor (mass) as barrier = 21.5 meV
occupation at carrying barrier top = 1.1e-11
back-injection ratio at 0.60 V = 4.0e-09
```
